# A Small Schottky-Barrier Slope Does Not Identify Metal-Induced Gap States: test program

```python
"""
Result under test: for interface states of density D in a plane at distance
delta from a metal, the Schottky barrier Phi_B has the slope
    S = dPhi_B/dphi_M = 1/(1 + K D),   K = e^2 delta/(eps0 eps_r),
whatever the origin of the states, if their charge is averaged over the plane,
D is constant and the Fermi level stays several kT inside their band.
Discrete charged defects farther apart than delta do not feel the averaged
potential, and their slope at the same D can differ strongly.
phi_M: metal work function; chi: electron affinity; Phi_0: neutrality depth.
Depths are in eV below the conduction edge; sheet densities are in cm^-2.
MIGS: metal-induced gap states. Lengths are in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

KB = const.k / const.e
UNIT = const.e / const.epsilon_0 * 1e-9 * 1e4   # eV cm^2 per nm
T_ROOM = 300.0
kT = KB * T_ROOM
chi, gap, phi0 = 4.2, 1.8, 0.30
delta, eps_gap, eps_ins = 0.5, 2.0, 3.0
D = 2.0e14
mass = 0.5
metals = np.linspace(4.3, 5.3, 6)
STEP = 0.01


def poisson(charge_nodes, charge_weights, t_ins=0.0):
    """Electron energy (eV) on a grid for one electron per cm^2 in total."""
    cells = int(round((t_ins + delta + 0.5) / STEP))
    middle = (np.arange(cells) + 0.5) * STEP
    c = np.where(middle < t_ins, eps_ins, eps_gap) / STEP
    A = np.zeros((cells, cells))
    for i in range(cells):
        A[i, i] += c[i]
        if i > 0:
            A[i, i - 1] -= c[i]
            A[i - 1, i] -= c[i]
            A[i - 1, i - 1] += c[i]
    source = np.zeros(cells)
    source[np.asarray(charge_nodes) - 1] = charge_weights
    return np.concatenate([[0.0], np.linalg.solve(A, source * UNIT)])


def sheet_K(distance, t_ins=0.0):
    node = int(round((distance + t_ins) / STEP))
    return poisson([node], [1.0], t_ins)[node]


def uniform_band(top, bottom, density, count):
    """Level depths, states per level, and electron number when neutral."""
    width = bottom - top
    depth = top + (np.arange(count) + 0.5) * width / count
    weights = np.full(count, density * width / count)
    return depth, weights, density * (bottom - phi0)


def barrier(phi_m, band, K, T=T_ROOM, n_gate=0.0):
    depth, weights, neutral = band

    def mismatch(phi):
        n = weights @ expit((depth - phi) / (KB * T)) - neutral
        return phi - (phi_m - chi) - K * (n - n_gate)
    return brentq(mismatch, -20.0, 20.0, xtol=1e-13)


def fit_slope(band, K):
    values = np.array([barrier(p, band, K) for p in metals])
    slope, intercept = np.polyfit(metals - chi, values, 1)
    return slope, intercept, values


def local_slope(phi_m, band, K, T=T_ROOM, h=1e-4):
    return (barrier(phi_m + h, band, K, T)
            - barrier(phi_m - h, band, K, T)) / (2 * h)


# Electrostatics from the grid against the closed form
K = UNIT * delta / eps_gap
K_grid = sheet_K(delta)
assert abs(K_grid / K - 1) < 1e-9
S = 1 / (1 + K * D)

# Two origins, one slope: nonlinear solutions against the formula
migs = uniform_band(0.0, gap, D, 1800)
width = 0.4
defects = uniform_band(phi0 - width / 2, phi0 + width / 2, D, 400)
S_migs, b_migs, phi_migs = fit_slope(migs, K_grid)
S_def, b_def, phi_def = fit_slope(defects, K_grid)
assert abs(S_migs - S) < 1e-4
assert abs(S_def - S) < 1e-3      # thermal tails at the band edges
assert abs(b_migs / (1 - S_migs) - phi0) < 1e-3
assert abs(b_def / (1 - S_def) - phi0) < 2e-3
max_difference = np.max(np.abs(phi_migs - phi_def))

# A band of another shape: slope from the thermally averaged density
sigma = 0.06
g_depth = np.linspace(phi0 - 6 * sigma, phi0 + 6 * sigma, 1201)
g_weight = D * np.exp(-(g_depth - phi0)**2 / (2 * sigma**2))
g_weight *= g_depth[1] - g_depth[0]
gauss = (g_depth, g_weight, g_weight.sum() / 2)
phi_g = barrier(5.0, gauss, K_grid)


def thermal_density(d):
    f = expit((d - phi_g) / kT)
    return D * np.exp(-(d - phi0)**2 / (2 * sigma**2)) * f * (1 - f) / kT


D_T = quad(thermal_density, phi0 - 0.5, phi0 + 0.5, points=[phi_g],
           limit=200)[0]
S_gauss = local_slope(5.0, gauss, K_grid)
assert abs(S_gauss - 1 / (1 + K * D_T)) < 1e-4

# A defect plane nearer the metal needs more states for the same slope
near = 0.35
D_near = D * delta / near
near_band = uniform_band(phi0 - width / 2, phi0 + width / 2, D_near, 400)
S_near_equal = fit_slope(near_band, sheet_K(near))[0]
S_near_same_D = fit_slope(defects, sheet_K(near))[0]
assert abs(S_near_equal - S) < 1e-3
assert S_near_same_D > S + 0.02

# Finite band: pinning window at low temperature, release above it
# (band carriers, left out here, hinder the release at low phi_M)
w_narrow = 0.1
narrow = uniform_band(phi0 - w_narrow / 2, phi0 + w_narrow / 2, D, 400)
N_narrow = D * w_narrow
scan = np.arange(3.6, 5.6, 0.002)
cold = np.array([barrier(p, narrow, K_grid, T=10.0) for p in scan])
pinned = scan[np.gradient(cold, scan) < 0.5]
window_scan = pinned[-1] - pinned[0]
window = w_narrow + K * N_narrow
assert abs(window_scan - window) < 0.02   # 10 K smearing and scan step
narrow_in = local_slope(4.5, narrow, K_grid)
narrow_out = local_slope(5.6, narrow, K_grid)
migs_out = local_slope(5.6, migs, K_grid)
assert narrow_out > 0.95 and abs(migs_out - S) < 1e-3


# Tight-binding metal / barrier / layer: what an insulator does to the states
def layer_trace(z, n_bar, with_defect):
    size = n_bar + (3 if with_defect else 2)
    H = np.zeros((size, size), complex)
    for i in range(n_bar):
        H[i, i] = 4.0
        if i > 0:
            H[i, i - 1] = H[i - 1, i] = -1.0
    a = n_bar
    H[a - 1, a] = H[a, a - 1] = -0.5
    H[a, a + 1] = H[a + 1, a] = gap / 2
    if with_defect:
        H[a + 2, a + 2] = 0.5
        H[a, a + 2] = H[a + 2, a] = 0.2
    hop = 2.0
    z = complex(z)
    root = np.sqrt(z - 2 * hop) * np.sqrt(z + 2 * hop)
    H[0, 0] += (z - root) / (2 * hop**2)
    G = np.linalg.inv(z * np.eye(size) - H)
    return np.trace(G[a:, a:])


def states_in_gap(n_bar, with_defect, radius=0.75):
    x, w = np.polynomial.legendre.leggauss(160)
    theta = np.pi * (1 - x) / 2       # upper arc, from -radius to +radius
    total = 0.0
    for angle, weight in zip(theta, w):
        z = radius * np.exp(1j * angle)
        total += weight * layer_trace(z, n_bar, with_defect) \
            * (-1j * z) * np.pi / 2
    return -total.imag / np.pi


E_test = 0.6
dos = [-layer_trace(E_test, n, False).imag / np.pi for n in (4, 5)]
decay_tb = dos[1] / dos[0]
decay_formula = np.exp(-2 * np.arccosh((4.0 - E_test) / 2))
assert abs(decay_tb / decay_formula - 1) < 0.01
tails = [states_in_gap(n, False) for n in (1, 4)]
kept = [states_in_gap(n, True) for n in (1, 4)]
assert tails[1] < 0.01 * tails[0]
assert all(abs(k - 1) < 0.03 for k in kept)

# Inserted insulator in the contact example: band carriers left out,
# same tunnel barrier for every metal
h2_free = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
ins_barrier = 2.0
kappa = np.sqrt(ins_barrier / h2_free)
insertion = []
for t in (0.33, 0.66):
    K_t = UNIT * (delta / eps_gap + t / eps_ins)
    K_t_grid = sheet_K(delta, t)
    assert abs(K_t_grid / K_t - 1) < 1e-9
    fraction = np.exp(-2 * kappa * t)
    weak_migs = (migs[0], migs[1] * fraction, migs[2] * fraction)
    weak_def = (defects[0], defects[1] * fraction, defects[2] * fraction)
    s_m = fit_slope(weak_migs, K_t_grid)[0]
    s_d = fit_slope(defects, K_t_grid)[0]
    s_w = fit_slope(weak_def, K_t_grid)[0]
    assert abs(s_m - 1 / (1 + K_t * D * fraction)) < 2e-3
    assert abs(s_d - 1 / (1 + K_t * D)) < 1e-3
    assert s_m > 0.8 and s_d < S_def and s_w > 0.8
    insertion.append((t, fraction, s_m, s_d, s_w))

# Neglected: charge spread through the layer, band edge at the mean potential
spread = 0.3
nodes = np.arange(35, 66)
weights = np.ones(nodes.size)
weights[[0, -1]] = 0.5
weights /= weights.sum()
K_spread = weights @ poisson(nodes, weights)[nodes]
assert abs(K_spread / K - (delta - spread / 6) / delta) < 1e-3
S_spread = 1 / (1 + K_spread * D)

# Neglected: fixed gate charge, band carriers, size of the field and charge
n_gate = 5e12
gate_shift = barrier(4.8, defects, K_grid, n_gate=n_gate) \
    - barrier(4.8, defects, K_grid)
assert abs(gate_shift + S * K * n_gate) < 1e-3
h2 = h2_free / mass
g_band = 1e14 / (np.pi * h2)          # two spins and two valleys
n_band = g_band * kT * np.log1p(np.exp(-phi_def[0] / kT))
drop = metals[-1] - chi - phi_def[-1]
field = 10 * drop / delta             # 1 V/nm is 10 MV/cm
exchanged = drop / K
lattice = 0.316
sites = 1e14 / (np.sqrt(3) / 2 * lattice**2)

# Neglected: tunnelling through a triangular lateral barrier
L_lat = 10.0


def wkb_exponent(phi, E):
    return 4 / 3 * L_lat / phi * (phi - E)**1.5 / np.sqrt(h2)


direct = quad(lambda x: 2 * np.sqrt(max(0.33 * (1 - x / L_lat) - 0.1, 0) / h2),
              0, L_lat * (1 - 0.1 / 0.33))[0]
assert abs(direct / wkb_exponent(0.33, 0.1) - 1) < 1e-6


def apparent_barrier(phi):
    """Mean energy of the current, less kT, as an Arrhenius plot gives it."""
    E = np.linspace(0, phi, 4001)
    p = np.exp(-wkb_exponent(phi, E) - (E - phi) / kT)
    below, below_E = np.trapezoid(p, E) if hasattr(np, "trapezoid") \
        else np.trapz(p, E), None
    below_E = np.trapezoid(p * E, E) if hasattr(np, "trapezoid") \
        else np.trapz(p * E, E)
    return (below_E + kT * (phi + kT)) / (below + kT) - kT


apparent = np.array([apparent_barrier(p) for p in phi_def])
S_apparent = np.polyfit(metals, apparent, 1)[0]
assert np.all(apparent < phi_def) and S_apparent < S_def

print(f"Affinity {chi} eV, gap {gap} eV, neutrality depth {phi0:.2f} eV")
print(f"Separation {delta} nm, gap permittivity {eps_gap}, T {T_ROOM:.0f} K")
print(f"kT = {kT:.4f} eV")
print(f"State density D = {D:.2e} cm^-2 eV^-1")
print(f"K = {K:.3e} eV cm^2; K D = {K*D:.3f}")
print(f"Slope from formula S = {S:.4f}")
print(f"Fitted slope, MIGS = {S_migs:.4f}; defect band = {S_def:.4f}")
print(f"Neutrality depth from fits: MIGS {b_migs/(1-S_migs):.4f} eV, "
      f"defects {b_def/(1-S_def):.4f} eV")
print("Work functions (eV):   ", np.round(metals, 2))
print("Barriers, MIGS (eV):   ", np.round(phi_migs, 4))
print("Barriers, defects (eV):", np.round(phi_def, 4))
print(f"Largest barrier difference = {1000*max_difference:.2f} meV")
print(f"Defect band width {width} eV, total {D*width:.2e} cm^-2")
print(f"Sulfur sites on one face = {sites:.3e} cm^-2 (a = {lattice} nm)")
print(f"Defect states per such site = {100*D*width/sites:.2f} percent")
print(f"Gaussian band, sigma {sigma} eV, phi_M 5.0 eV: "
      f"D_T = {D_T:.3e} cm^-2 eV^-1")
print(f"  slope solved {S_gauss:.4f}, formula {1/(1+K*D_T):.4f}")
print(f"Defects at {near} nm, same D: slope = {S_near_same_D:.4f}")
print(f"  D for the first slope = {D_near:.3e} cm^-2 eV^-1, "
      f"slope = {S_near_equal:.4f}")
print(f"Narrow band: width {w_narrow} eV, total {N_narrow:.2e} cm^-2")
print(f"  pinning window: formula {window:.3f} eV, "
      f"10 K scan {window_scan:.3f} eV")
print(f"  scan window from {pinned[0]:.3f} to {pinned[-1]:.3f} eV")
print(f"  300 K slope at 4.5 eV = {narrow_in:.4f}, at 5.6 eV = {narrow_out:.4f}")
print(f"  MIGS slope at 5.6 eV = {migs_out:.4f}")
print(f"Tight binding: MIGS factor per barrier site {decay_tb:.5f}, "
      f"formula {decay_formula:.5f}")
print(f"  gap states without defect, 1 and 4 sites: "
      f"{tails[0]:.3e}, {tails[1]:.3e}")
print(f"  gap states with defect, 1 and 4 sites: {kept[0]:.4f}, {kept[1]:.4f}")
print(f"Insulator: barrier {ins_barrier} eV, permittivity {eps_ins}, "
      f"kappa = {kappa:.3f} nm^-1")
for t, fraction, s_m, s_d, s_w in insertion:
    print(f"  t = {t} nm: MIGS fraction left = {fraction:.3e}")
    print(f"    slope: MIGS {s_m:.4f}, fixed defects {s_d:.4f}, "
          f"defects cut by same fraction {s_w:.4f}")
print(f"Charge spread over {spread} nm: slope = {S_spread:.4f}")
print(f"Gate charge {n_gate:.1e} cm^-2: barrier shift = "
      f"{1000*gate_shift:.2f} meV")
print(f"Band carriers at lowest pinned barrier (mass {mass}) = {n_band:.2e} cm^-2")
print(f"At phi_M 5.3 eV: potential drop {drop:.3f} V, field {field:.2f} MV/cm")
print(f"  charge exchanged = {exchanged:.3e} cm^-2")
print(f"WKB tunnelling, lateral barrier {L_lat:.0f} nm: lowering "
      f"{1000*(phi_def-apparent)[0]:.1f} to "
      f"{1000*(phi_def-apparent)[-1]:.1f} meV")
print(f"  apparent slope for defects = {S_apparent:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Affinity 4.2 eV, gap 1.8 eV, neutrality depth 0.30 eV
Separation 0.5 nm, gap permittivity 2.0, T 300 K
kT = 0.0259 eV
State density D = 2.00e+14 cm^-2 eV^-1
K = 4.524e-14 eV cm^2; K D = 9.048
Slope from formula S = 0.0995
Fitted slope, MIGS = 0.0995; defect band = 0.0997
Neutrality depth from fits: MIGS 0.3000 eV, defects 0.3000 eV
Work functions (eV):    [4.3 4.5 4.7 4.9 5.1 5.3]
Barriers, MIGS (eV):    [0.2801 0.3    0.3199 0.3398 0.3597 0.3796]
Barriers, defects (eV): [0.2801 0.3    0.3199 0.3399 0.3598 0.3798]
Largest barrier difference = 0.22 meV
Defect band width 0.4 eV, total 8.00e+13 cm^-2
Sulfur sites on one face = 1.156e+15 cm^-2 (a = 0.316 nm)
Defect states per such site = 6.92 percent
Gaussian band, sigma 0.06 eV, phi_M 5.0 eV: D_T = 1.051e+14 cm^-2 eV^-1
  slope solved 0.1738, formula 0.1738
Defects at 0.35 nm, same D: slope = 0.1370
  D for the first slope = 2.857e+14 cm^-2 eV^-1, slope = 0.0997
Narrow band: width 0.1 eV, total 2.00e+13 cm^-2
  pinning window: formula 1.005 eV, 10 K scan 1.004 eV
  scan window from 3.998 to 5.002 eV
  300 K slope at 4.5 eV = 0.1288, at 5.6 eV = 1.0000
  MIGS slope at 5.6 eV = 0.0995
Tight binding: MIGS factor per barrier site 0.10577, formula 0.10577
  gap states without defect, 1 and 4 sites: 1.739e-02, 1.660e-05
  gap states with defect, 1 and 4 sites: 1.0118, 0.9993
Insulator: barrier 2.0 eV, permittivity 3.0, kappa = 7.245 nm^-1
  t = 0.33 nm: MIGS fraction left = 8.380e-03
    slope: MIGS 0.9016, fixed defects 0.0714, defects cut by same fraction 0.9613
  t = 0.66 nm: MIGS fraction left = 7.023e-05
    slope: MIGS 0.9988, fixed defects 0.0556, defects cut by same fraction 0.9996
Charge spread over 0.3 nm: slope = 0.1094
Gate charge 5.0e+12 cm^-2: barrier shift = -22.54 meV
Band carriers at lowest pinned barrier (mass 0.5) = 2.13e+08 cm^-2
At phi_M 5.3 eV: potential drop 0.720 V, field 14.40 MV/cm
  charge exchanged = 1.592e+13 cm^-2
WKB tunnelling, lateral barrier 10 nm: lowering 53.1 to 76.1 meV
  apparent slope for defects = 0.0768
ALL CHECKS PASSED
```
